\section*{Vacancy-enhanced oxidation of an antimony buried layer}

In the Deal--Grove law $x_o^2+Ax_o=B(t+\tau)$ for the oxide thickness $x_o$, the ratio $B/A$ is the growth rate in the limit $x_o\to 0$. The Ho--Plummer model ties it to the vacancies in the silicon:
\begin{equation}
\frac{B}{A}=\left(\frac{B}{A}\right)_i\left[1+\gamma\,(V_T-1)\right],
\label{eq:rate}
\end{equation}
\begin{equation}
V_T=\frac{1+C^{+}u^{-1}+C^{-}u+C^{=}u^{2}}{D},\qquad D=1+C^{+}+C^{-}+C^{=}.
\label{eq:vt}
\end{equation}
Here $u=n/n_i$, and the index $i$ marks intrinsic silicon at the same temperature.

\paragraph{At the ``$-1$'' in Eq.~(\ref{eq:rate}).}
Let the rate be $k_0+k_1C_V$, with $C_V$ the total vacancy concentration and $V_T=C_V/C_{V,i}$. Dividing by the intrinsic rate gives Eq.~(\ref{eq:rate}) with
\begin{equation}
\gamma=\frac{k_1C_{V,i}}{k_0+k_1C_{V,i}} .
\end{equation}
So $\gamma$ is the vacancy share of the intrinsic rate.

\paragraph{At the powers of $u$.}
Take dilute vacancies in equilibrium, equal statistical weights for all charge states, and Boltzmann statistics for carriers. The neutral concentration is then independent of the Fermi level $E_F$, and $u=\exp[(E_F-E_i)/kT]$. Each added electron brings one factor $u$. With $E_+$, $E_-$ and $E_=$ the levels for the steps $+/0$, $0/-$ and $-/=$,
\begin{equation}
C^{+}=e^{(E_+-E_i)/kT},\quad C^{-}=e^{(E_i-E_-)/kT},\quad C^{=}=e^{(2E_i-E_--E_=)/kT}.
\end{equation}
The last factor holds two levels, because two electrons have been added.

\paragraph{At the symbol $n$.}
It is the electron concentration, not the doping. For $N$ fully ionised donors, neutrality and $np=n_i^2$ give
\begin{equation}
u-\frac1u=z,\qquad u=\frac z2+\sqrt{\frac{z^2}{4}+1},\qquad z=\frac{N}{n_i}.
\label{eq:u}
\end{equation}

\paragraph{Question.}
An Sb buried layer with 3 × 10¹⁹ cm$^{-3}$ at its surface is oxidised at 1000~$^\circ$C. How does the excess $\varepsilon=\gamma(V_T-1)$ respond if (a) the Sb concentration is doubled, (b) the donors are replaced by as many ionised acceptors, or (c) the temperature is 900~$^\circ$C?

The model parameters are assumed. At 1000~$^\circ$C, $n_i$ is 7 × 10¹⁸ cm$^{-3}$ and $\gamma$ is 0.1. The level $E_+$ lies 0.05~eV below $E_i$, $E_-$ lies 0.2~eV below it, and $E_=$ lies 0.3~eV above it. Then $C^+$, $C^-$ and $C^=$ are 0.634, 6.19 and 0.402. The starting point is $u$ = 4.51, $V_T$ = 4.52 and $\varepsilon$ = 0.352.

\paragraph{(a) Twice the antimony.}
\emph{Reasoning.} Equation~(\ref{eq:u}) gives $d\ln u/d\ln N=z/\sqrt{z^2+4}$. The local exponent $s=d\ln\varepsilon/d\ln N$ is therefore
\begin{equation}
s=\frac{z}{\sqrt{z^2+4}}\;
\frac{C^-u+2C^=u^2-C^+u^{-1}}{C^-(u-1)+C^=(u^2-1)-C^+(1-u^{-1})}.
\label{eq:s}
\end{equation}
Its value is 1.38. The excess should rise, by a factor estimated as $2^s$ = 2.60.

\emph{Calculation.} Now $u$ = 8.69 and $V_T$ = 10.4, so $\varepsilon$ = 0.935. The factor is 2.65: the excess more than doubles.

\paragraph{(b) Acceptors instead of donors.}
\emph{Reasoning.} By symmetry $p/n_i$ takes the old value of $u$. Replacing $u$ by $1/u$ in Eq.~(\ref{eq:vt}) gives
\begin{equation}
D(V_T-1)=(u-1)\left[C^+-\frac{C^-}{u}-\frac{C^=(u+1)}{u^2}\right].
\label{eq:p}
\end{equation}
Here $C^-/u$ exceeds $C^+$, so the excess turns negative: more negative vacancies are lost than positive ones gained. Since $V_T>1/D$, the relative fall of $B/A$ below its intrinsic value is less than $\gamma(1-1/D)$ = 0.0878.

\emph{Calculation.} $V_T$ = 0.638 and $\varepsilon$ = −0.0362. The effect is weaker than for donors and has the opposite sign. The bracket in Eq.~(\ref{eq:p}) vanishes at
\begin{equation}
\frac{p}{n_i}=\frac{C^-+C^=+\sqrt{(C^-+C^=)^2+4C^+C^=}}{2C^+},
\end{equation}
which is 10.5, or 7.25 × 10¹⁹ acceptors per cm$^3$. Above this concentration, acceptors too raise the rate.

\paragraph{(c) A cooler furnace.}
\emph{Reasoning.} Assume $n_i\propto T^{3/2}e^{-E_g/2kT}$ with $E_g$ = 1.2~eV, $\gamma\propto e^{-Q/kT}$ with $Q$ = 1.1~eV, and fixed level distances from $E_i$. Two trends compete. At fixed $C$ factors, $V_T$ depends on $N/n_i$ alone, so a smaller $n_i$ acts like more antimony. Meanwhile $\gamma$ falls. With primes for the cooler furnace, the estimate is
\begin{equation}
\frac{\varepsilon'}{\varepsilon}\approx\left(\frac{n_i}{n_i'}\right)^{s}\frac{\gamma'}{\gamma},
\end{equation}
which is 0.958: a small decrease.

\emph{Calculation.} With the $C$ factors also recomputed, $V_T$ rises to 8.77, $\gamma$ falls to 0.0425, and $\varepsilon$ = 0.330. The factor is 0.938. The two trends would cancel between these temperatures at
\begin{equation}
Q^*=\frac{k\,\ln[(V_T'-1)/(V_T-1)]}{1/T'-1/T},
\end{equation}
which is 1.02~eV. The assumed $Q$ lies above it, so the excess falls; a $Q$ below it would make the excess rise on cooling.